# Oxygen pressure set by a carbon dioxide and carbon monoxide mixture: verification in Python

```python
"""
Oxygen pressure imposed by an ideal CO2/CO mixture.

Result under test: p_O2 = p0 * (r / K)**2, where
  r  = p_CO2 / p_CO at equilibrium,
  K  = exp(-DeltaG / (k_B T)) for CO + 1/2 O2 = CO2,
  p0 = standard pressure, 1 bar.
The independent side minimizes the total Gibbs energy of the mixture.
Inside the functions, energies are in units of k_B T and pressures in bar.
Amounts are ordered CO2, CO, O2. The standard potentials of CO and O2 are
set to zero, so that of CO2 equals the reaction free energy.
"""
import numpy as np
from mpmath import mp, mpf, log, exp, sqrt
from scipy import constants as const
from scipy.integrate import solve_ivp

mp.dps = 80
K_B_EV = const.k / const.e
TORR_PER_BAR = const.bar / const.torr


def gas_gibbs(amounts, g_co2, pressure, inert=0, nonideal=(0, 0, 0)):
    """Total Gibbs energy of the gas, with optional terms B_i P / (k_B T)."""
    total = sum(amounts) + inert
    standard = (g_co2, 0, 0)
    value = mpf(0)
    for n, g, extra in zip(amounts, standard, nonideal):
        value += n * (g + log(n * pressure / total) + extra)
    if inert:
        value += inert * log(inert * pressure / total)
    return value


def minimize_gas(fed, g_co2, pressure, inert=0, nonideal=(0, 0, 0)):
    """Golden-section search over ln(amount of O2); returns p_O2 and r."""
    a, b, c = [mpf(v) for v in fed]

    def amounts(y):
        oxygen = exp(y)
        change = 2 * (oxygen - c)
        return a - change, b + change, oxygen

    def energy(y):
        return gas_gibbs(amounts(y), g_co2, pressure, inert, nonideal)

    low, high = log(mpf(10) ** -40), log(c + a / 2)
    golden = (sqrt(mpf(5)) - 1) / 2
    left = high - golden * (high - low)
    right = low + golden * (high - low)
    e_left, e_right = energy(left), energy(right)
    for _ in range(150):
        if e_left < e_right:
            high, right, e_right = right, left, e_left
            left = high - golden * (high - low)
            e_left = energy(left)
        else:
            low, left, e_left = left, right, e_right
            right = low + golden * (high - low)
            e_right = energy(right)
    final = amounts((low + high) / 2)
    total = sum(final) + inert
    return final[2] * pressure / total, final[0] / final[1]


# Rough typical inputs for gas over an iron scale
temperature = 1273.0       # K
total_torr = 760.0         # Torr
fed_ratio = 1.0
delta_h = -2.92            # eV per CO molecule
delta_s = -0.89e-3         # eV/K per CO molecule
pressure = mpf(total_torr / TORR_PER_BAR)
kt = K_B_EV * temperature


def reduced_g(temp):
    return mpf((delta_h - temp * delta_s) / (K_B_EV * temp))


g = reduced_g(temperature)
delta_g = float(g) * kt
K = exp(-g)
a = mpf(fed_ratio) / (1 + mpf(fed_ratio))
b = 1 - a
p_o2 = (mpf(fed_ratio) / K) ** 2
density_cm3 = float(p_o2) * const.bar / (const.k * temperature) * 1e-6

# Main law: several temperatures, pressures, ratios and dilutions
for temp in (1073.0, 1273.0, 1473.0):
    for ratio in (0.1, 1.0, 10.0):
        for p_total, inert in ((mpf(1), 0), (mpf('0.1'), 0), (mpf(1), 9)):
            gt = reduced_g(temp)
            r_in = mpf(ratio)
            p_min, r_eq = minimize_gas((r_in / (1 + r_in), 1 / (1 + r_in), 0),
                                       gt, p_total, inert)
            assert abs(p_min / (r_eq * exp(gt)) ** 2 - 1) < 1e-18
            # fed and equilibrium ratios differ slightly by dissociation
            assert abs(p_min / (r_in * exp(gt)) ** 2 - 1) < 1e-6

# Change of the fed ratio by dissociation and by an oxygen impurity.
# Only O2 is counted as a product: free O atoms, about as common here, would
# add a dissociation shift of similar size.
p_clean, r_clean = minimize_gas((a, b, 0), g, pressure)
shift_clean = -4 * (p_o2 / pressure) * (1 / a + 1 / b)
assert abs(log(p_clean / p_o2) / shift_clean - 1) < 1e-3
impurity = mpf('1e-5')
p_impure, r_impure = minimize_gas((a, b, impurity), g, pressure)
shift_impure = 4 * (impurity - p_o2 / pressure) * (1 / a + 1 / b)
assert abs(log(p_impure / p_o2) / shift_impure - 1) < 1e-3
unbuffered_torr = float(impurity) * total_torr

# Upper limit of the fed-ratio formula, and pure CO2
ratio_limit = (mpf('0.0025') * K ** 2 * pressure) ** (mpf(1) / 3)
p_limit, r_limit = minimize_gas(
    (ratio_limit / (1 + ratio_limit), 1 / (1 + ratio_limit), 0), g, pressure)
limit_error = (ratio_limit / K) ** 2 / p_limit - 1
assert abs(limit_error / mpf('0.01') - 1) < 0.05
large_ratio = mpf(100000)
p_large, r_large = minimize_gas(
    (large_ratio / (1 + large_ratio), 1 / (1 + large_ratio), 0), g, pressure)
large_naive = (large_ratio / K) ** 2
assert large_naive / p_large > 2
assert abs(p_large / (r_large / K) ** 2 - 1) < 1e-18
p_pure_formula = pressure * (1 / (4 * K ** 2 * pressure)) ** (mpf(1) / 3)
p_pure, r_pure = minimize_gas((1, 0, 0), g, pressure)
assert abs(p_pure / p_pure_formula - 1) < 1e-3

# Temperature slope and errors of temperature and free energy
slope = -2 * delta_h / (K_B_EV * temperature ** 2)
p_up, _ = minimize_gas((a, b, 0), reduced_g(temperature + 0.1), pressure)
p_down, _ = minimize_gas((a, b, 0), reduced_g(temperature - 0.1), pressure)
assert abs(float(log(p_up / p_down)) / 0.2 / slope - 1) < 1e-5
p_hotter, _ = minimize_gas((a, b, 0), reduced_g(temperature + 10), pressure)
factor_10k = float(p_hotter / p_clean)
energy_error = 0.02        # eV
factor_energy = np.exp(2 * energy_error / kt)
p_energy, _ = minimize_gas((a, b, 0), g + energy_error / kt, pressure)
assert abs(float(p_energy / p_clean) / factor_energy - 1) < 1e-10

# Non-ideality: typical size, not a ceiling, of each second virial coefficient.
# The real coefficients are all positive here and partly cancel in the shift.
virial_a3 = 50.0           # cubic angstrom per molecule
beta = virial_a3 * 1e-30 * total_torr * const.torr / (const.k * temperature)
p_nonideal, _ = minimize_gas((a, b, 0), g, pressure, 0, (beta, -beta, -beta))
nonideal_shift = 5 * beta  # signs chosen so that all three terms add
assert abs(float(log(p_nonideal / p_clean)) / nonideal_shift - 1) < 1e-8

# Iron oxide limits, from rough free energies per half O2 molecule.
# An error of 0.02 eV in one of them moves its limiting ratio by about 20%.
# Measured buffer data put the wustite/magnetite ratio nearer 4.4 to 4.8 than
# the value found here; wustite is still the stable oxide at the fed ratio.
g_wustite_ev, g_magnetite_ev = -1.88, -1.60
oxide_ratios = []
step = mpf(10) ** -25
for energy_ev in (g_wustite_ev, g_magnetite_ev):
    g_oxide = mpf(energy_ev / kt)
    r_oxide = exp(g_oxide - g)
    x = r_oxide / (1 + r_oxide)

    def with_oxide(h):
        return gas_gibbs((x - h, 1 - x + h, p_o2), g, pressure) + h * g_oxide

    force = (with_oxide(step) - with_oxide(-step)) / (2 * step)
    assert abs(force) < 1e-20
    oxide_ratios.append(r_oxide)
assert oxide_ratios[0] < fed_ratio < oxide_ratios[1]
oxide_pressures = [float((r / K) ** 2) * TORR_PER_BAR for r in oxide_ratios]

# Carbon activity, from rough values for 2 CO = C + CO2
carbon_h, carbon_s = -1.75, -1.79e-3       # eV, eV/K
carbon_g_ev = carbon_h - temperature * carbon_s
g_carbon = mpf(carbon_g_ev / kt)
carbon_activity = exp(-g_carbon) * (b * pressure) ** 2 / (a * pressure)


def with_carbon(h):
    gas = gas_gibbs((a + h, b - 2 * h, p_o2), g, pressure)
    return gas + h * (g_carbon - g)


carbon_force = (with_carbon(step) - with_carbon(-step)) / (2 * step)
assert abs(carbon_force + log(carbon_activity)) < 1e-10
assert carbon_activity < 1

# Thermal diffusion in stagnant gas, for an illustrative constant alpha.
# A rough kinetic-theory estimate for CO2/CO rises from about 0.07 at 300 K to
# 0.13 at 1273 K. Its mean, 0.11, gives a factor of about 0.72 on p_O2, so the
# value used here probably understates the effect.
alpha, cold = 0.05, 300.0
solution = solve_ivp(lambda s, x: -alpha * x * (1 - x),
                     (np.log(cold), np.log(temperature)), [float(a)],
                     rtol=1e-10, atol=1e-12)
x_hot = solution.y[0, -1]
ratio_factor = (cold / temperature) ** alpha
assert abs(x_hot / (1 - x_hot) / (fed_ratio * ratio_factor) - 1) < 1e-7


def show(label, value, unit="", digits=4):
    print(f"{label}: {float(value):.{digits}g} {unit}".rstrip())


show("Temperature", temperature, "K")
show("Total pressure", total_torr, "Torr")
show("Standard pressure", TORR_PER_BAR, "Torr", 5)
show("Fed CO2/CO ratio", fed_ratio)
show("CO pressure", float(b) * total_torr, "Torr")
show("CO2 pressure", float(a) * total_torr, "Torr")
show("Rough reaction enthalpy", delta_h, "eV")
show("Rough reaction entropy", delta_s * 1e3, "meV/K")
show("k_B T", kt, "eV", 5)
show("Reaction free energy", delta_g, "eV", 5)
show("ln K", -g, "", 5)
show("K", K)
show("p_O2 from formula", float(p_o2) * TORR_PER_BAR, "Torr")
show("p_O2 from formula", p_o2, "bar")
show("p_O2 from Gibbs minimum", float(p_clean) * TORR_PER_BAR, "Torr")
show("O2 number density", density_cm3, "per cm3", 3)
show("p_O2 at ratio 10", float((10 / K) ** 2) * TORR_PER_BAR, "Torr")
show("Rough wustite free energy per half O2", g_wustite_ev, "eV")
show("Rough magnetite free energy per half O2", g_magnetite_ev, "eV")
show("Iron/wustite limiting ratio", oxide_ratios[0], "", 2)
show("Wustite/magnetite limiting ratio", oxide_ratios[1], "", 2)
show("Iron/wustite p_O2", oxide_pressures[0], "Torr", 2)
show("Wustite/magnetite p_O2", oxide_pressures[1], "Torr", 2)
show("Rough carbon reaction enthalpy", carbon_h, "eV")
show("Rough carbon reaction entropy", carbon_s * 1e3, "meV/K")
show("Carbon reaction free energy", carbon_g_ev, "eV", 3)
show("Carbon activity", carbon_activity, "", 2)
show("Dissociation shift of ln p_O2 (without O atoms)", shift_clean, "", 3)
show("O2 impurity per fed CO2+CO", float(impurity) * 1e6, "ppm")
show("Impurity shift of ln p_O2", shift_impure, "", 3)
show("Same O2 fraction in inert gas", unbuffered_torr, "Torr", 3)
show("Ratio where fed formula is 1% high", ratio_limit, "", 3)
show("Computed error at that ratio", float(limit_error) * 100, "%", 3)
show("Large test ratio", large_ratio)
show("Fed formula there", float(large_naive) * TORR_PER_BAR, "Torr", 3)
show("Gibbs minimum there", float(p_large) * TORR_PER_BAR, "Torr", 3)
show("Equilibrium ratio there", r_large, "", 3)
show("Pure CO2 p_O2, formula", float(p_pure_formula) * TORR_PER_BAR, "Torr")
show("Pure CO2 p_O2, Gibbs minimum", float(p_pure) * TORR_PER_BAR, "Torr")
show("Temperature slope of ln p_O2", slope, "per K", 3)
show("p_O2 factor for +10 K", factor_10k, "", 3)
show("Assumed free-energy error", energy_error, "eV")
show("p_O2 factor for that error", factor_energy, "", 3)
show("Typical virial coefficient size", virial_a3, "angstrom^3")
show("Nonideal shift of ln p_O2 if all terms add", nonideal_shift, "", 2)
show("Illustrative (low) thermal diffusion factor", alpha)
show("Cold-end temperature", cold, "K")
show("Stagnant-gas factor on ratio", ratio_factor, "", 3)
show("Stagnant-gas factor on p_O2", ratio_factor ** 2, "", 3)
print("PASS")
```

Running it gives:

```
Temperature: 1273 K
Total pressure: 760 Torr
Standard pressure: 750.06 Torr
Fed CO2/CO ratio: 1
CO pressure: 380 Torr
CO2 pressure: 380 Torr
Rough reaction enthalpy: -2.92 eV
Rough reaction entropy: -0.89 meV/K
k_B T: 0.1097 eV
Reaction free energy: -1.787 eV
ln K: 16.29
K: 1.188e+07
p_O2 from formula: 5.315e-12 Torr
p_O2 from formula: 7.086e-15 bar
p_O2 from Gibbs minimum: 5.315e-12 Torr
O2 number density: 4.03e+04 per cm3
p_O2 at ratio 10: 5.315e-10 Torr
Rough wustite free energy per half O2: -1.88 eV
Rough magnetite free energy per half O2: -1.6 eV
Iron/wustite limiting ratio: 0.43
Wustite/magnetite limiting ratio: 5.5
Iron/wustite p_O2: 9.8e-13 Torr
Wustite/magnetite p_O2: 1.6e-10 Torr
Rough carbon reaction enthalpy: -1.75 eV
Rough carbon reaction entropy: -1.79 meV/K
Carbon reaction free energy: 0.529 eV
Carbon activity: 0.0041
Dissociation shift of ln p_O2 (without O atoms): -1.12e-13
O2 impurity per fed CO2+CO: 10 ppm
Impurity shift of ln p_O2: 0.00016
Same O2 fraction in inert gas: 0.0076 Torr
Ratio where fed formula is 1% high: 7.1e+03
Computed error at that ratio: 0.993 %
Large test ratio: 1e+05
Fed formula there: 0.0531 Torr
Gibbs minimum there: 0.00681 Torr
Equilibrium ratio there: 3.58e+04
Pure CO2 p_O2, formula: 0.009155 Torr
Pure CO2 p_O2, Gibbs minimum: 0.009155 Torr
Temperature slope of ln p_O2: 0.0418 per K
p_O2 factor for +10 K: 1.51
Assumed free-energy error: 0.02 eV
p_O2 factor for that error: 1.44
Typical virial coefficient size: 50 angstrom^3
Nonideal shift of ln p_O2 if all terms add: 0.0014
Illustrative (low) thermal diffusion factor: 0.05
Cold-end temperature: 300 K
Stagnant-gas factor on ratio: 0.93
Stagnant-gas factor on p_O2: 0.865
PASS
```
